Dear colleague,

In the concentric-cell model of an unloaded dense array of copper vias, the silicon carries a uniform background stress on top of the field that surrounds a single via, while the stress inside the vias is reduced. I set this out for you as a problem with numbers, and I derive the formulas in the solution.

## The problem

A silicon die, thinned to $h$ = 50 µm, is pierced by cylindrical copper vias of radius $a$ = 2.5 µm. The vias run through the whole thickness and stand on a hexagonal lattice of pitch $p$ = 10 µm that fills the die. The die is at the uniform temperature $T$ = 393 K and bears no external load. I assume that it is free of stress at $T_0$ = 293 K, which is a parameter of the model.

The material data are these compiled values:

| Solid | $C_{11}$ (GPa) | $C_{12}$ (GPa) | $C_{44}$ (GPa) | Linear expansion $\alpha$ (ppm/K) |
|---|---|---|---|---|
| Cu | 168.3 | 121.2 | 75.7 | 16.5 |
| Si | 165.64 | 63.94 | 79.51 | 2.6 |

The elastic constants of copper are room-temperature values listed by Blaschke, and those of silicon are listed by Oses (2018). The expansion coefficients are listed for 293 K by Kaye and Laby Online (NPL).

Please adopt the following premises. They define the concentric-cell model, and every stress and strain below is a result of that model.

1. **Elasticity.** Both solids are linearly elastic at small strain and are bonded directly to each other. The tabulated constants are assumed to hold unchanged between $T_0$ and $T$.
2. **Matched moduli.** Each solid is made isotropic by the uniform-strain (Voigt) average over orientations. Via and matrix are then both given the same bulk modulus $\kappa$ and shear modulus $G$, assumed to be the arithmetic means of the copper and silicon values. The two solids keep their different expansion coefficients.
3. **Concentric cell.** The hexagon that belongs to one via is replaced by a circle of equal area and radius $b$, concentric with the via. The via fraction is $f=a^2/b^2$.
4. **Long cell.** The stresses do not depend on the coordinate $z$ along the via, and cross-sections stay plane, so that the axial strain $\varepsilon_z$ is one constant for the whole cell. The condition at the two faces of the die is imposed on the resultant force, not point by point.
5. **No load.** The outer surface $r=b$ is free of traction, and the net axial force on the cell is zero.

I use cylindrical coordinates $(r,\theta,z)$ on the via axis and count tension as positive. An *isolated* via means one with the same radius, moduli and thermal misfit in an unbounded matrix whose stress vanishes far away.

Your tasks are these.

- **(a)** Find the common moduli, the misfit strain and the via fraction.
- **(b)** Derive the stresses in via and matrix, and compare them with those of the isolated via.
- **(c)** Evaluate them for this die and check the balance of forces.
- **(d)** Find the strain of the silicon and of the cell as a whole. Then take a made-up reading of 2.2 × 10⁻⁴ for the axial lattice strain of the silicon at $T$, relative to via-free silicon at the same temperature, and find the stress-free temperature and the stresses that it would imply.
- **(e)** Find the smallest pitch at which the axial stress in the silicon does not exceed 20 MPa.
- **(f)** Find what changes if the cell is held at the length of via-free silicon instead of being free of axial force.

## Solution

### (a) Moduli, misfit and via fraction

The two contractions $C_{iijj}$ and $C_{ijij}$ of the stiffness tensor, with repeated indices summed, are unchanged by rotation and hence by an average over orientations. For a cubic crystal they are $3C_{11}+6C_{12}$ and $3C_{11}+6C_{44}$. For an isotropic solid with moduli $\kappa_V$ and $G_V$ they are $9\kappa_V$ and $3\kappa_V+10G_V$. Equating them gives

$$\kappa_V=\frac{C_{11}+2C_{12}}{3},\qquad G_V=\frac{C_{11}-C_{12}+3C_{44}}{5}.$$

For copper this yields $\kappa_V$ = 136.9 GPa and $G_V$ = 54.8 GPa, and for silicon $\kappa_V$ = 97.8 GPa and $G_V$ = 68.0 GPa. The means are $\kappa$ = 117.4 GPa and $G$ = 61.4 GPa. Young's modulus and Poisson's ratio follow from

$$E=\frac{9\kappa G}{3\kappa+G},\qquad \nu=\frac{3\kappa-2G}{2(3\kappa+G)},$$

and are $E$ = 156.9 GPa and $\nu$ = 0.277.

A uniform expansion of the whole cell by $\alpha_{\rm Si}(T-T_0)$ causes no stress, so I measure all displacements and strains from that expanded state. The silicon then has no stress-free strain left, and the copper has the same stress-free strain in all three directions, the misfit

$$e=(\alpha_{\rm Cu}-\alpha_{\rm Si})(T-T_0).$$

With our data, $e$ = 13.9 ppm/K × 100 K = 0.00139. A positive $e$ means that the via, if released, would be larger than its hole.

The area per via on the hexagonal lattice is $\sqrt3\,p^2/2$ = 86.6 µm². Setting it equal to $\pi b^2$ gives $b$ = 5.25 µm and

$$f=\frac{a^2}{b^2}=\frac{2\pi a^2}{\sqrt3\,p^2},\tag{1}$$

so that $f$ = 0.227.

### (b) The stress field

By the symmetry of the cell and premise 4, the displacement consists of a radial part $u(r)$ and an axial part $\varepsilon_z z$. The shear strains vanish, and the normal strains are $\varepsilon_r=du/dr$, $\varepsilon_\theta=u/r$ and $\varepsilon_z$. With the Lamé constant $\lambda=\kappa-2G/3$, Hooke's law reads

$$\sigma_i=\lambda(\varepsilon_r+\varepsilon_\theta+\varepsilon_z)+2G\varepsilon_i-3\kappa\varepsilon^*,\qquad i=r,\theta,z,\tag{2}$$

where the stress-free strain $\varepsilon^*$ equals $e$ for $r<a$ and zero for $a<r<b$. Radial equilibrium requires

$$\frac{d\sigma_r}{dr}+\frac{\sigma_r-\sigma_\theta}{r}=0.$$

Within either region $\varepsilon^*$ and $\varepsilon_z$ are constant, so inserting (2) leaves

$$(\lambda+2G)\,\frac{d}{dr}\left[\frac1r\frac{d(ru)}{dr}\right]=0.$$

The solutions are $r$ and $1/r$. The displacement must stay finite on the axis, and therefore

$$u=A_1r\quad(r<a),\qquad u=A_2r+\frac{B}{r}\quad(a<r<b).$$

Equation (2) turns these into the via stresses

$$\sigma_r=\sigma_\theta=2(\lambda+G)A_1+\lambda\varepsilon_z-3\kappa e,$$

$$\sigma_z=2\lambda A_1+(\lambda+2G)\varepsilon_z-3\kappa e,$$

and the matrix stresses

$$\sigma_r=P-\frac{2GB}{r^2},\qquad \sigma_\theta=P+\frac{2GB}{r^2},\qquad \sigma_z=Q.$$

Here I have collected the uniform parts of the matrix stress into

$$P=2(\lambda+G)A_2+\lambda\varepsilon_z,\qquad Q=2\lambda A_2+(\lambda+2G)\varepsilon_z.\tag{3}$$

These two are the in-plane and axial background stresses. The four unknowns $A_1$, $A_2$, $B$ and $\varepsilon_z$ are fixed by two conditions at the via wall and by the two conditions of premise 5.

**At the wall.** Continuity of $u$ gives $A_1=A_2+B/a^2$. With this, continuity of $\sigma_r$ becomes

$$P+2(\lambda+G)\frac{B}{a^2}-3\kappa e=P-2G\frac{B}{a^2}.$$

The background $P$ cancels, because both sides have the same moduli. Using $3\kappa/(\lambda+2G)=(1+\nu)/(1-\nu)$, we obtain

$$B=\frac{3\kappa e\,a^2}{2(\lambda+2G)}=\frac{1+\nu}{2(1-\nu)}\,e\,a^2.\tag{4}$$

Thus the amplitude of the $1/r^2$ field does not depend on the size of the cell. I now define the stress scale

$$S=\frac{Ee}{1-\nu}.$$

Since $2G=E/(1+\nu)$, equation (4) gives $2GB=Sa^2/2$. The axial stress in the via is $Q+2\lambda B/a^2-3\kappa e$, and by (4) its last two terms add up to $-6G\kappa e/(\lambda+2G)=-S$. Before any outer condition is used, the field is therefore

$$\text{via:}\quad \sigma_r=\sigma_\theta=P-\frac S2,\qquad \sigma_z=Q-S,\tag{5}$$

$$\text{matrix:}\quad \sigma_r=P-\frac{Sa^2}{2r^2},\qquad \sigma_\theta=P+\frac{Sa^2}{2r^2},\qquad \sigma_z=Q.\tag{6}$$

For the isolated via the stress vanishes far away, so $P=Q=0$. Its interior then carries $\sigma_r=\sigma_\theta=-S/2$ and $\sigma_z=-S$, and its matrix carries the $1/r^2$ terms with no axial stress.

**At the outer surface and the faces.** The condition $\sigma_r(b)=0$ gives $P=Sa^2/(2b^2)$. The net axial force is

$$N_z=\pi a^2(Q-S)+\pi(b^2-a^2)Q=\pi b^2(Q-fS),\tag{7}$$

and it vanishes for $Q=fS$. The background stresses are thus

$$\boxed{P=\frac{fEe}{2(1-\nu)},\qquad Q=\frac{fEe}{1-\nu}.}\tag{8}$$

The matrix gains $P$ in both $\sigma_r$ and $\sigma_\theta$, and it gains $Q$ in $\sigma_z$. Inserting (8) in (5) gives the via stresses

$$\boxed{\sigma_r=\sigma_\theta=-(1-f)\frac{Ee}{2(1-\nu)},\qquad \sigma_z=-(1-f)\frac{Ee}{1-\nu}.}\tag{9}$$

Each is $1-f$ times its isolated value. Under premises 1 to 5, equations (8) and (9) hold for any $0<f<1$, since no expansion in $f$ was made.

You can read the origin of the background from the isolated solution. On the circle $r=b$ that solution has the radial stress $-fS/2$, and across the disc inside the circle it has the mean axial stress $-fS$. Cutting the cell out and freeing it means cancelling these two loads. In a body of uniform moduli this is done by a uniform stress, $fS/2$ in the plane and $fS$ along the axis, which acts in the via and the matrix alike.

### (c) Numbers and force balance

The stress scale is

$S$ = 156.9 GPa × 0.00139 / (1 − 0.277) = 302 MPa.

The background in the silicon is then

$Q=fS$ = 0.227 × 302 MPa = **68.4 MPa** along the vias,

$P=Q/2$ = **34.2 MPa** in the plane of the die.

The via stresses are reduced by the factor $1-f$ = 0.773, to $\sigma_r=\sigma_\theta$ = **−117 MPa** and $\sigma_z$ = **−233 MPa**. Equations (5) and (6) give the following comparison, with all stresses in MPa.

| Position | Case | $\sigma_r$ | $\sigma_\theta$ | $\sigma_z$ |
|---|---|---|---|---|
| Inside the via | isolated | −151 | −151 | −302 |
| Inside the via | array | −117 | −117 | −233 |
| Silicon at $r=a$ | isolated | −151 | 151 | 0 |
| Silicon at $r=a$ | array | −117 | 185 | 68.4 |
| Silicon at $r=b$ | isolated | −34.2 | 34.2 | 0 |
| Silicon at $r=b$ | array | 0 | 68.4 | 68.4 |

The vias are compressed and the background is tensile. All stresses are proportional to $e$, so cooling below $T_0$ by the same interval reverses every sign.

The array relieves the copper but raises the hoop stress in the silicon at the wall, from $S/2$ to $(1+f)S/2$, here by 22.7 %. The jumps of $\sigma_\theta$ and $\sigma_z$ across the wall both equal $S$, whatever the via fraction. The ratio of the in-plane background to the magnitude of the $1/r^2$ term is $r^2/b^2$, which grows from $f$ at the wall to one at the edge of the cell.

For the axial balance, the via carries the force $-(1-f)S\pi a^2$ = −0.00458 N. The silicon carries $Q\pi(b^2-a^2)$ = 0.00458 N, and the two cancel. A plane through the axis must also transmit no net force, because the outer surface is free. Indeed,

$$\int_0^b\sigma_\theta\,dr=-\frac S2(1-f)a+\frac S2\left[f(b-a)+a-\frac{a^2}{b}\right]=\frac S2\left(fb-\frac{a^2}{b}\right)=0.$$

If your probe averages uniformly over the silicon of a cell, the background is the stress that survives the average. To see this, take a fixed in-plane direction $x$ and measure $\theta$ from it. In the matrix,

$$\sigma_{xx}=\sigma_r\cos^2\theta+\sigma_\theta\sin^2\theta=P-\frac{Sa^2}{2r^2}\cos2\theta,$$

whose mean around any circle is $P$. The $1/r^2$ terms also cancel point by point in the mean normal stress of the silicon,

$$\sigma_m=\frac{\sigma_r+\sigma_\theta+\sigma_z}{3}=\frac{2P+Q}{3}=\frac23fS.\tag{10}$$

This is uniform and equals 45.6 MPa, whereas it is zero around the isolated via.

### (d) Strains, and the use of a reading

Equations (3) are Hooke's law for a uniform stress $(P,P,Q)$ and a uniform strain $(A_2,A_2,\varepsilon_z)$. Inverting them and using (8) gives

$$\varepsilon_z=\frac{Q-2\nu P}{E}=fe,\qquad A_2=\frac{(1-\nu)P-\nu Q}{E}=\frac{1-3\nu}{2(1-\nu)}\,fe.\tag{11}$$

The axial strain is $\varepsilon_z$ = 3.15 × 10⁻⁴, and the uniform part of the in-plane strain is $A_2$ = 3.67 × 10⁻⁵. The relative volume change of the silicon is

$$2A_2+\varepsilon_z=\frac{2(1-2\nu)}{1-\nu}\,fe=\frac{\sigma_m}{\kappa},$$

which comes to 3.89 × 10⁻⁴.

At the outer surface, (4) and (11) give

$$\frac{u(b)}{b}=A_2+\frac{B}{b^2}=\frac{(1-3\nu)+(1+\nu)}{2(1-\nu)}\,fe=fe.$$

The cell therefore grows by the same fraction $fe$ in radius and in length, independently of the values of the common moduli. Restoring the free expansion of the silicon, we find the expansion coefficient of the perforated die,

$$\alpha_{\rm eff}=\alpha_{\rm Si}+f(\alpha_{\rm Cu}-\alpha_{\rm Si}),$$

which is 5.75 ppm/K. At $T$ the model die is thicker than a via-free one by $hfe$ = 15.8 nm.

Now take the made-up reading, and treat the stress-free temperature as unknown. Our strains are measured from freely expanded silicon, so the reading is $\varepsilon_z$ itself. By (11) the misfit is

$e=\varepsilon_z/f$ = 2.2 × 10⁻⁴ / 0.227 = 9.70 × 10⁻⁴.

The stress-free temperature that produces this misfit is

$$T_0'=T-\frac{\varepsilon_z}{f(\alpha_{\rm Cu}-\alpha_{\rm Si})},$$

or $T_0'$ = 393 K − 69.8 K = 323.2 K. No elastic modulus enters this step. Eliminating $fe$ from (8) and (9) gives the stresses in terms of the reading:

$$Q=2P=\frac{E\varepsilon_z}{1-\nu},\qquad \sigma_z^{\rm via}=-\frac{1-f}{f}\,Q.$$

You would infer $Q$ = 47.8 MPa and $P$ = 23.9 MPa in the silicon, and an axial stress of −163 MPa in the copper. The background follows from the reading without knowledge of $f$, while the via stress requires $f$ as well.

### (e) The pitch

I return to the assumed $T_0$ = 293 K and keep the via radius fixed. By premise 2 the moduli do not depend on the pitch, so $S$ stays the same, and by (1) and (8) the background falls as $1/p^2$.

| $p$ (µm) | $f$ | $P$ (MPa) | $Q$ (MPa) | Via $\sigma_z$ (MPa) |
|---|---|---|---|---|
| 7.5 | 0.403 | 60.8 | 122 | −180 |
| 10 | 0.227 | 34.2 | 68.4 | −233 |
| 15 | 0.101 | 15.2 | 30.4 | −271 |
| 20 | 0.0567 | 8.55 | 17.1 | −285 |
| 40 | 0.0142 | 2.14 | 4.28 | −298 |

The axial stress in the silicon is $Q$ everywhere, and at the given pitch it exceeds the limit $\sigma_{\rm lim}$ = 20 MPa. The requirement $fS\le\sigma_{\rm lim}$ bounds the via fraction by 20 MPa / 302 MPa = 0.0663. With (1) it becomes

$$p\ge a\sqrt{\frac{2\pi S}{\sqrt3\,\sigma_{\rm lim}}},$$

so the smallest admissible pitch is **18.5 µm**. By (5) the axial via stress is $Q-S$, so each megapascal of tension taken off the silicon adds one megapascal of compression to the copper. At this pitch the via carries $\sigma_z$ = −282 MPa.

### (f) A cell held at fixed length

Go back to $p$ = 10 µm, keep the outer surface free, and replace $N_z=0$ by $\varepsilon_z=0$. Equations (5) and (6) still hold, because they were obtained before the outer conditions were imposed. The condition $\sigma_r(b)=0$ again gives $P=fS/2$, so all radial and hoop stresses are unchanged.

The inverted Hooke's law $E\varepsilon_z=Q-2\nu P$ now gives

$$Q=\nu fS,\qquad \sigma_z^{\rm via}=-(1-\nu f)S.$$

The axial background drops from 68.4 MPa to 19.0 MPa, and the axial via stress changes from −233 MPa to −283 MPa. By (7), whatever holds the cell must supply the axial force

$$N_z=-(1-\nu)fS\,\pi b^2=-\pi a^2Ee,$$

which is −0.00428 N per via. The in-plane background $fEe/[2(1-\nu)]$ and the factor $1-f$ in the radial and hoop stresses of the via thus follow from the free outer surface. To apply the axial background $fEe/(1-\nu)$ and the factor $1-f$ in the axial via stress to your die, you need the condition of zero net axial force.